# Frequency dispersion of accumulation capacitance from border traps

## 1. Premises and conventions

All capacitances, conductances and charges are per unit area, and $q>0$. Small signals vary as $e^{j\omega t}$, with $\omega$ the angular frequency.

- The oxide fills $0<x<t_{ox}$. The n-type semiconductor lies at $x<0$ and the gate at $x=t_{ox}$. The oxide permittivity is $\varepsilon_{ox}$.
- The semiconductor bulk is grounded. Its accumulation layer follows the signal without delay and is described by a real capacitance $C_s$.
- Border traps have density $N_{bt}$ per volume and energy, uniform in depth and energy. They exchange electrons with the semiconductor and not with the gate.
- An empty trap at depth $x$ captures an electron at the rate $1/\tau(x)$, which is independent of trap energy. Capture requires tunnelling through a barrier of uniform height $\Phi$ with mass $m_t$. The WKB factor $e^{-2\kappa x}$ gives
$$\tau(x)=\tau_0e^{x/\lambda},\qquad \lambda=\frac{1}{2\kappa}=\frac{\hbar}{2\sqrt{2m_t\Phi}} .$$
- There are no interface traps, leakage or series resistance.
- The signal is linear, and the final result is kept to first order in $N_{bt}$.

The measured admittance is $Y=G+j\omega C$. Define the complex capacitance
$$C^*=\frac{Y}{j\omega}=C-\frac{jG}{\omega}.$$

## 2. Response of one trap

Let $f$ be the trap occupancy and $\eta=(E_t-E_F)/k_BT$, with any degeneracy factor absorbed in $E_t$. Detailed balance fixes emission relative to capture:
$$\frac{df}{dt}=\frac1\tau\left[(1-f)-fe^{\eta}\right].$$
Equilibrium gives $f_0=1/(1+e^\eta)$.

A small potential $\varphi(x)$ lowers the electron level by $q\varphi$, so $\delta\eta=-q\varphi/k_BT$. The signal also modulates the surface electron density and hence $1/\tau$. That modulation multiplies the equilibrium bracket, which is zero, so it drops out at first order.

With $1+e^\eta=1/f_0$ and $f_0e^\eta=1-f_0$, linearisation gives
$$j\omega\,\delta f=\frac1\tau\left[-\frac{\delta f}{f_0}+(1-f_0)\frac{q\varphi}{k_BT}\right].$$
Therefore
$$\delta f=\frac{q\varphi}{k_BT}\,\frac{f_0(1-f_0)}{1+j\omega\tau f_0}.$$

## 3. Sum over trap energies

Use $p=f_0$ as integration variable. Since $|dp|=f_0(1-f_0)\,dE_t/k_BT$, the trapped electron density changes by
$$\delta n_t=qN_{bt}\,\chi(s)\,\varphi,\qquad s=\omega\tau(x),$$
$$\chi(s)=\int_0^1\frac{dp}{1+jsp}=\frac{\ln(1+js)}{js}.$$
Its real part is
$$\mathrm{Re}\,\chi=\int_0^1\frac{dp}{1+s^2p^2}=\frac{\arctan s}{s}.$$
At fixed $\tau_0$, temperature has cancelled. Shallow traps with $s\to0$ follow fully, $\chi\to1$. Deep traps with $s\to\infty$ are frozen, $\chi\to0$.

## 4. Electrostatic weight

The trap charge density is $-q\,\delta n_t$, so Poisson's equation reads
$$\varepsilon_{ox}\varphi''=q^2N_{bt}\chi\varphi .$$
The boundary conditions are $\varepsilon_{ox}\varphi'(0)=C_s\varphi(0)$ and $\varphi(t_{ox})=V$. The gate charge is $\varepsilon_{ox}\varphi'(t_{ox})=C^*V$.

Without traps $\varphi$ is linear, $\varphi_0=wV$, with
$$w(x)=\frac{1/C_s+x/\varepsilon_{ox}}{1/C_s+t_{ox}/\varepsilon_{ox}}=C_0\left(\frac1{C_s}+\frac{x}{\varepsilon_{ox}}\right),$$
$$C_0=\left(\frac1{C_s}+\frac{t_{ox}}{\varepsilon_{ox}}\right)^{-1}.$$

Multiply Poisson's equation by $\varphi_0$, subtract $\varepsilon_{ox}\varphi\varphi_0''=0$, and integrate:
$$\varepsilon_{ox}\left[\varphi_0\varphi'-\varphi\varphi_0'\right]_0^{t_{ox}}=q^2N_{bt}\int_0^{t_{ox}}\chi\,\varphi_0\varphi\,dx .$$
The lower limit contributes zero, because both potentials satisfy the same condition at $x=0$. The upper limit gives $V^2(C^*-C_0)$. The right side already carries one factor $N_{bt}$, so to first order $\varphi$ may be replaced there by $wV$:
$$C^*-C_0=q^2N_{bt}\int_0^{t_{ox}}w^2(x)\,\chi(\omega\tau(x))\,dx. \tag{1}$$
One factor $w$ is the fraction of the gate voltage that drives the trap. The other is the fraction of the trap's charge that is imaged on the gate.

## 5. Slope of the capacitance

Define $S=-dC/d\ln\omega$. For each $p$ in $\mathrm{Re}\,\chi$ set $y=\ln(sp)$. Then
$$-\frac{\partial}{\partial\ln\omega}\frac1{1+s^2p^2}=\frac{2e^{2y}}{(1+e^{2y})^2}=\frac{1}{2\cosh^2y}.$$
This is a peak of unit area in $y$, centred at $y=0$. From $s=\omega\tau_0e^{x/\lambda}$,
$$x=\lambda\left[\ln\frac1{\omega\tau_0}+y-\ln p\right],\qquad dx=\lambda\,dy .$$

**Interior premise.** The probed depth lies many $\lambda$ from both oxide faces, so the $y$ limits are taken to $\pm\infty$ and the linear form of $w$ is continued there.

The average of $-\ln p$ over $0<p<1$ is 1. The mean probed depth is therefore
$$\bar x=\lambda\left[\ln\frac{1}{\omega\tau_0}+1\right].$$
The added $\lambda$ comes from the energy sum: a trap with occupancy $f_0$ relaxes with time $\tau f_0$, which is shorter than $\tau$.

Write $b=1/C_s+\bar x/\varepsilon_{ox}$ and $z=-\ln p-1$. Then
$$w=C_0\left[b+\frac{\lambda}{\varepsilon_{ox}}(y+z)\right].$$
The needed averages are
$$\langle y\rangle=\langle z\rangle=0,\qquad \langle y^2\rangle=\frac{\pi^2}{12},\qquad \langle z^2\rangle=1 .$$
The cross term vanishes because the weights of $y$ and $z$ factorise. Hence
$$S=q^2N_{bt}\lambda C_0^2\left[b^2+\frac{\lambda^2}{\varepsilon_{ox}^2}\left(1+\frac{\pi^2}{12}\right)\right]. \tag{2}$$

Since $b>\bar x/\varepsilon_{ox}$, the second term is smaller than the first by a factor below $(1+\pi^2/12)(\lambda/\bar x)^2$. Dropping it for $\bar x\gg\lambda$, and using $w(\bar x)=C_0b$,
$$\boxed{\frac{dC}{d\ln\omega}\simeq-q^2N_{bt}\lambda\,w^2(\bar x)} \tag{3}$$

The capacitance falls as frequency rises, because the boundary between following and frozen traps moves towards the semiconductor. It moves by $\lambda\ln10$ per decade.

## 6. Conductance from Kramers–Kronig

The poles of $1/(1+j\omega\tau p)$ lie in the upper half of the $\omega$ plane, and $C^*-C_0$ vanishes as $\omega\to\infty$. The Kramers–Kronig relation for $e^{j\omega t}$ then applies:
$$\frac{G(\omega)}{\omega}=-\frac{2\omega}{\pi}\,\mathrm P\!\!\int_0^\infty\frac{C(\omega')-C_0}{\omega'^2-\omega^2}\,d\omega' .$$
Put $v=\ln(\omega'/\omega)$. The kernel becomes $dv/\sinh v$, whose integral is $\ln|\tanh(v/2)|$. Integrate by parts. The end terms vanish because $C$ is bounded, and the terms on either side of $v=0$ cancel because $C$ is smooth:
$$\frac{G(\omega)}{\omega}=\frac1\pi\int_{-\infty}^{\infty}S(\omega e^v)\,\ln\coth\frac{|v|}{2}\,dv .$$

For $v>0$, $\ln\coth(v/2)=2\sum e^{-nv}/n$ over odd $n$. Integrating term by term over both signs of $v$,
$$\int_{-\infty}^{\infty}\ln\coth\frac{|v|}2\,dv=\frac{\pi^2}{2},\qquad \int_{-\infty}^{\infty}v^2\ln\coth\frac{|v|}2\,dv=\frac{\pi^4}{12}.$$

Under the interior premise, (2) is used for $S$ throughout the integral. Going from $\omega$ to $\omega e^v$ replaces $b$ by $b-\lambda v/\varepsilon_{ox}$. The term linear in $v$ integrates to zero, which leaves
$$\frac G\omega=\frac\pi2\left[S+q^2N_{bt}\lambda C_0^2\,\frac{\lambda^2}{\varepsilon_{ox}^2}\,\frac{\pi^2}{6}\right]. \tag{4}$$
For $\bar x\gg\lambda$ the second term is dropped as before:
$$\boxed{\frac G\omega\simeq-\frac\pi2\,\frac{dC}{d\ln\omega}} \tag{5}$$

## 7. Dependence on oxide thickness

In (2), $t_{ox}$ enters through $C_0$ alone. With the other parameters fixed:

- the slope $S$ scales as $C_0^2$;
- the relative slope $S/C_0$ scales as $C_0$;
- to first order, $d(1/C)/d\ln\omega=S/C_0^2$ is the same for every thickness.

A thicker oxide therefore shows less relative dispersion at the same trap density.

## 8. Illustration: InP/Al₂O₃ with three oxide thicknesses

Take $t_{ox}=$ 3, 5 and 10 nm at a frequency of 100 kHz. The static dielectric constant of InP is 12.34 (300 K, Rakita 2019). The remaining parameters are assumed and define a model stack:

| Assumed parameter | Value |
|---|---|
| oxide relative permittivity | 8 |
| equivalent InP thickness $z_s$ of the accumulation layer | 3 nm |
| tunnelling mass $m_t$ | 0.25 $m_e$ |
| barrier $\Phi$ | 2.5 eV |
| $\tau_0$ | 10⁻¹⁰ s |
| $N_{bt}$ | 10¹⁹ cm⁻³ eV⁻¹ |

Here $C_s=\varepsilon_s/z_s$, with $\varepsilon_s$ the static permittivity of InP, which gives 3.64 µF/cm². The tunnelling length is $\lambda=$ 0.123 nm and the mean probed depth is $\bar x=$ 1.32 nm, inside all three oxides. Equations (2) and (4) give:

| $t_{ox}$ (nm) | $C_0$ (µF/cm²) | $w(\bar x)$ | $S$ (nF/cm²) | $S\ln10/C_0$ (% per decade) | $G/\omega$ (nF/cm²) |
|---|---|---|---|---|---|
| 3 | 1.43 | 0.660 | 8.63 | 1.39 | 13.6 |
| 5 | 1.02 | 0.470 | 4.38 | 0.988 | 6.89 |
| 10 | 0.593 | 0.273 | 1.48 | 0.575 | 2.33 |

Three checks on the premises:

- Integrating (1) over the finite oxide reproduces $S$ and $G/\omega$ to better than one part in a thousand for each thickness, so the interior premise holds here.
- The trap contribution to $C$ from (1) is less than a tenth of $C_0$ in each case.
- The boxed form (3) gives a slope 0.26 % below (2), and (5) gives a conductance 0.23 % below (4). Both percentages are independent of $t_{ox}$, because $C_0^2$ cancels.